# Composition fluctuations in a random alloy region and their first corrections: verification in Python

```python
"""
Result under test: a region of N cation sites, each independently occupied by
the minority species with probability x, has a composition X (minority atoms
divided by N) with standard deviation sigma = sqrt(x*(1-x)/N).
For x = 0.20 and N = 1000 this is about 1.3 percentage points.
Also tested: changes due to correlation, growth drift, a fixed segregation
profile and a fixed total composition, and the resulting spread of the gap.
Symbols: x mean composition, N number of sites, a cubic lattice parameter,
c neighbour correlation in a chain, D rms drift, M sites in a closed block.
Energies are in eV and lengths in angstrom; pp means percentage points.
"""
import numpy as np
from scipy.special import gammaln
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def count_distribution(site_probabilities):
    """Probability of each minority count, built by adding one site at a time."""
    dist = np.zeros(len(site_probabilities) + 1)
    dist[0] = 1.0
    for p in site_probabilities:
        shifted = dist[:-1] * p
        dist *= 1.0 - p
        dist[1:] += shifted
    return dist


def chain_distribution(x, sites, c):
    """Minority count in a stationary chain with neighbour correlation c."""
    after_minority = x + c * (1.0 - x)
    after_majority = x * (1.0 - c)
    last_major = np.zeros(sites + 1)
    last_minor = np.zeros(sites + 1)
    last_major[0] = 1.0 - x
    last_minor[1] = x
    for _ in range(sites - 1):
        gain = last_major * after_majority + last_minor * after_minority
        last_major = (last_major * (1.0 - after_majority)
                      + last_minor * (1.0 - after_minority))
        last_minor = np.zeros(sites + 1)
        last_minor[1:] = gain[:-1]
    return last_major + last_minor


def mean_and_std(values, dist):
    mean = np.sum(values * dist)
    return mean, np.sqrt(np.sum((values - mean) ** 2 * dist))


def close(value, reference, relative):
    return abs(value - reference) <= relative * abs(reference)


x, N = 0.20, 1000
sigma = np.sqrt(x * (1.0 - x) / N)
counts = np.arange(N + 1)
composition = counts / N

# Independent sites: explicit distribution and direct simulation
random_dist = count_distribution(np.full(N, x))
mean_X, std_X = mean_and_std(composition, random_dist)
assert close(random_dist.sum(), 1.0, 1e-10)
assert close(mean_X, x, 1e-10)
assert close(std_X, sigma, 1e-8)
assert round(100 * std_X, 1) == 1.3

rng = np.random.default_rng(12345)
samples = 20000
simulated = np.concatenate([
    (rng.random((1000, N), dtype=np.float32) < x).mean(axis=1)
    for _ in range(samples // 1000)])
simulated_std = simulated.std(ddof=1)
# the sampling error of this standard deviation is about 0.5 per cent
assert close(simulated_std, sigma, 0.02)

print(f"Mean composition x: {x:.2f}")
print(f"Number of cation sites N: {N}")
print(f"One-site variance x(1-x): {x * (1 - x):.2f}")
print(f"Mean minority count: {N * mean_X:.1f} atoms")
print(f"Standard deviation of count: {N * std_X:.2f} atoms")
print(f"Variance of composition: {std_X**2:.3e}")
print(f"Standard deviation of composition: {std_X:.5f}")
print(f"Standard deviation of composition: {100 * std_X:.3f} pp")
print(f"Relative spread of minority count: {100 * std_X / mean_X:.2f} per cent")
print(f"Simulated regions: {samples}")
print(f"Simulated standard deviation: {100 * simulated_std:.3f} pp")

# Meaning of the standard deviation
deviation = np.abs(composition - x)
within_one = random_dist[deviation <= sigma].sum()
within_two = random_dist[deviation <= 2 * sigma].sum()
mean_abs = np.sum(deviation * random_dist)
difference_dist = np.convolve(random_dist, random_dist[::-1])
difference_values = np.arange(-N, N + 1) / N
_, difference_std = mean_and_std(difference_values, difference_dist)
assert close(mean_abs, np.sqrt(2 / np.pi) * sigma, 0.005)
assert close(difference_std, np.sqrt(2) * sigma, 1e-8)
print(f"Probability within one sigma: {within_one:.4f}")
print(f"Probability within two sigma: {within_two:.4f}")
print(f"Mean absolute deviation: {100 * mean_abs:.3f} pp")
print(f"Std of difference of two samples: {100 * difference_std:.3f} pp")

# Dependence on region size
for sites in (100, 10000):
    dist = count_distribution(np.full(sites, x))
    _, size_std = mean_and_std(np.arange(sites + 1) / sites, dist)
    assert close(size_std, sigma * np.sqrt(N / sites), 1e-7)
    print(f"Standard deviation for {sites} sites: {100 * size_std:.3f} pp")

# Correlated occupation in a chain
separation = np.arange(1, N)
for c in (0.1, -0.1):
    dist = chain_distribution(x, N, c)
    chain_mean, chain_std = mean_and_std(composition, dist)
    factor = 1 + 2 * np.sum((1 - separation / N) * c ** separation)
    assert close(chain_mean, x, 1e-9)
    assert close(chain_std, sigma * np.sqrt(factor), 1e-7)
    assert (chain_std > std_X) == (c > 0)
    print(f"Chain c = {c:+.1f}, variance factor: {(chain_std / std_X)**2:.4f}")
    print(f"Chain c = {c:+.1f}, standard deviation: {100 * chain_std:.3f} pp")

# Growth composition that drifts from sample to sample
D = 0.01
drift_dist = 0.5 * (count_distribution(np.full(N, x - D))
                    + count_distribution(np.full(N, x + D)))
_, drift_std = mean_and_std(composition, drift_dist)
assert close(drift_std, np.sqrt(sigma**2 + (1 - 1 / N) * D**2), 1e-8)
print(f"Rms growth drift D: {100 * D:.2f} pp")
print(f"Standard deviation with drift: {100 * drift_std:.3f} pp")

# Segregation profile that is the same in every sample
profile = np.linspace(0.10, 0.30, N)
profile_mean, profile_std = mean_and_std(
    composition, count_distribution(profile))
assert close(profile_mean, x, 1e-9)
assert close(profile_std, np.sqrt((x * (1 - x) - profile.var()) / N), 1e-8)
assert profile_std < std_X
print(f"Profile limits: {profile[0]:.2f} to {profile[-1]:.2f}")
print(f"Profile variance over sites: {profile.var():.6f}")
print(f"Standard deviation with profile: {100 * profile_std:.3f} pp")

# Region cut from a block with an exactly fixed number of minority atoms
M = 2000
minority = round(x * M)


def log_choose(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


k = np.arange(minority + 1)
closed_dist = np.exp(log_choose(minority, k)
                     + log_choose(M - minority, N - k) - log_choose(M, N))
_, closed_std = mean_and_std(k / N, closed_dist)
assert close(closed_dist.sum(), 1.0, 1e-8)
assert close(closed_std, sigma * np.sqrt((M - N) / (M - 1)), 1e-7)
print(f"Sites in closed block M: {M}")
print(f"Standard deviation in closed block: {100 * closed_std:.3f} pp")

# Cation density from a count of face-centred cubic sites in a large sphere
a = 6.0
radius_half_cells = 30
axis = np.arange(-radius_half_cells, radius_half_cells + 1)
i, j, l = np.meshgrid(axis, axis, axis, indexing="ij")
inside = i**2 + j**2 + l**2 <= radius_half_cells**2
site_count = np.count_nonzero(inside & ((i + j + l) % 2 == 0))
sphere_cells = 4 / 3 * np.pi * (radius_half_cells / 2) ** 3
sites_per_cell = site_count / sphere_cells
# the sphere surface cuts cells, which leaves a small counting error
assert close(sites_per_cell, 4.0, 0.01)
volume = N * a**3 / 4
edge = volume ** (1 / 3)
print(f"Lattice parameter a: {a:.1f} angstrom")
print(f"Counted cations per cubic cell: {sites_per_cell:.3f}")
print(f"Region volume: {volume:.0f} cubic angstrom")
print(f"Edge of equal-volume cube: {edge:.2f} angstrom")


# Spread of a gap that follows the mean composition of the region
def gap(y):
    return 1.5 - 1.2 * y + 0.5 * y**2


step = 1e-4
slope = (gap(x + step) - gap(x - step)) / (2 * step)
linear_spread = abs(slope) * sigma
_, full_spread = mean_and_std(gap(composition), random_dist)
# curvature of the gap law changes the spread by a few parts in ten thousand
assert close(full_spread, linear_spread, 1e-3)
print(f"Gap at mean composition: {gap(x):.3f} eV")
print(f"Gap slope at mean composition: {slope:.3f} eV")
print(f"Gap spread, linear estimate: {linear_spread:.5f} eV")
print(f"Gap spread, full distribution: {full_spread:.5f} eV")
print(f"Gap spread, linear estimate: {linear_spread / HARTREE_EV:.3e} hartree")

print("success")
```

Output:

```
Mean composition x: 0.20
Number of cation sites N: 1000
One-site variance x(1-x): 0.16
Mean minority count: 200.0 atoms
Standard deviation of count: 12.65 atoms
Variance of composition: 1.600e-04
Standard deviation of composition: 0.01265
Standard deviation of composition: 1.265 pp
Relative spread of minority count: 6.32 per cent
Simulated regions: 20000
Simulated standard deviation: 1.257 pp
Probability within one sigma: 0.6770
Probability within two sigma: 0.9563
Mean absolute deviation: 1.009 pp
Std of difference of two samples: 1.789 pp
Standard deviation for 100 sites: 4.000 pp
Standard deviation for 10000 sites: 0.400 pp
Chain c = +0.1, variance factor: 1.2220
Chain c = +0.1, standard deviation: 1.398 pp
Chain c = -0.1, variance factor: 0.8183
Chain c = -0.1, standard deviation: 1.144 pp
Rms growth drift D: 1.00 pp
Standard deviation with drift: 1.612 pp
Profile limits: 0.10 to 0.30
Profile variance over sites: 0.003340
Standard deviation with profile: 1.252 pp
Sites in closed block M: 2000
Standard deviation in closed block: 0.895 pp
Lattice parameter a: 6.0 angstrom
Counted cations per cubic cell: 3.995
Region volume: 54000 cubic angstrom
Edge of equal-volume cube: 37.80 angstrom
Gap at mean composition: 1.280 eV
Gap slope at mean composition: -1.000 eV
Gap spread, linear estimate: 0.01265 eV
Gap spread, full distribution: 0.01265 eV
Gap spread, linear estimate: 4.648e-04 hartree
success
```
